Two-frequency unwrapping: range, phase tolerance and inferred distance

Statement

Let f₁ = M₁f₀ and f₂ = M₂f₀, with coprime positive integers M₁ and M₂. One return path from distance d, at light speed c, gives the wrapped phases

φᵢ = 4πfᵢd/c − 2πnᵢ, 0 ≤ φᵢ < 2π, nᵢ an integer.

The joint unambiguous range is U = c/(2f₀). For 0 ≤ d < U, let k be the integer nearest to q = (M₂φ₁ − M₁φ₂)/(2π), formed from the recorded phases. It identifies the wrap pair through k = M₁n₂ − M₂n₁ if

|M₂e₁ − M₁e₂| < π,

where eᵢ is the recorded minus the true wrapped phase. If |eᵢ| ≤ ε for both, ε < π/(M₁ + M₂) suffices.

Data

A pixel under constant ambient light collects four samples per frequency, modelled as Nⱼ = B + A cos(φ − jπ/2), j = 0, 1, 2, 3. B contains the ambient charge and the mean returned signal. The following electron counts are made for this exercise and rounded to r = 10 electrons:

60 MHz: 21540, 21330, 18470, 18700
100 MHz: 18640, 19590, 21510, 20290

Find d, given 0 ≤ d < U, and A and B at each frequency.

Inference

Here M₁ = 3, M₂ = 5 and U = 7.49 m. With X = N₀ − N₂ and Y = N₁ − N₃, the model gives A cos φ = X/2 and A sin φ = Y/2. The signs of X and Y fix the quadrant of φ, A = √(X² + Y²)/2, and B is the sample mean. Errors are one standard deviation.

60 MHz: φ₁ = 0.708 ± 0.049 rad, A = 2021 ± 100, B = 20010 ± 71
100 MHz: φ₂ = 3.381 ± 0.068 rad, A = 1477 ± 100, B = 20008 ± 71

Then q = -1.051, so k = -1. The equation M₁n₂ − M₂n₁ = k with 0 ≤ n₁ < M₁ gives n₁ = 2, n₂ = 3. The distances dᵢ = c(φᵢ + 2πnᵢ)/(4πfᵢ) are 5.278 m and 5.303 m. Their inverse-variance mean is

d = 5.293 ± 0.012 m.

Proof of the unwrapping rule

A shift D repeats both phases if and only if M₁D/U and M₂D/U are integers. Coprimality gives integers a, b with aM₁ + bM₂ = 1, so D/U is an integer. The smallest positive shift is U.

Since 4πfᵢd/c = 2πMᵢd/U, the distance cancels from M₂φ₁ − M₁φ₂, leaving 2π(M₁n₂ − M₂n₁). If two wrap pairs share k, M₁ divides the difference of their n₁ values. Both lie between 0 and M₁ − 1, so they agree, and so do the n₂ values. Errors shift q by (M₂e₁ − M₁e₂)/(2π); a shift of magnitude below 1/2 preserves the rounding. The triangle inequality gives the bound on ε.

Proof of the errors

Take independent Poisson samples and independent, uniform rounding errors. X and Y each have variance 2v, with v = B + r²/12. To first order,

δφ = (X δY − Y δX)/(4A²), hence σ² = v/(2A²).

Likewise σ_A² = v/2 and σ_B² = v/4, the latter including the rounding error. Ambient charge cancels from the means of X and Y but raises v, and hence σ.

The distance errors are sᵢ = cσᵢ/(4πfᵢ). With weights 1/sᵢ² held fixed, the combined variance is 1/(1/s₁² + 1/s₂²), conditional on the correct wrap pair.

For the wrap decision, M₂e₁ − M₁e₂ has standard deviation √(M₂²σ₁² + M₁²σ₂²) = 0.320 rad. The limit π is 9.8 times this. For zero-mean linearised errors that do not cross the phase cut, Chebyshev's inequality bounds the probability of reaching the limit by 0.010.